# Relaxation of a depleted trap that emits electrons and holes, part 2

The problem is how the occupancy of identical, independent midgap traps relaxes in a depleted layer when they emit both electrons and holes. The traps are acceptors, neutral when empty and negative when filled. The fraction $f$ holds an electron, with $f_0$ its value at $t=0$. Emission rates $e_n$ (electrons) and $e_p$ (holes) are in $\mathrm{s^{-1}}$. Capture rates are $c_n n$ and $c_p p$, with $n$ and $p$ the electron and hole densities in $\mathrm{cm^{-3}}$.

With negligible capture and constant emission rates,

$$
f(t)=f_\infty+(f_0-f_\infty)\,e^{-(e_n+e_p)t},
$$

where $S=e_n+e_p$ and $f_\infty=e_p/S$. In the final state each trap generates $U=e_ne_p/S$ electron–hole pairs per unit time. With capture at constant $n$ and $p$, the relaxation rate is $S+c_n n+c_p p$ and the stationary occupancy is $(e_p+c_n n)/(S+c_n n+c_p p)$.

The layer, on n-type material, extends from the junction at $x=0$ to its edge at $x=W$, where the field vanishes. It has donor density $N_d$, trap density $N_T\ll N_d$ and permittivity $\varepsilon$; $q$ is the elementary charge. If the traps between $0$ and $X$ change their occupancy by $\delta f$ at fixed voltage, and the test signal is too fast for them to follow, the capacitance per area $C$ changes by

$$
\frac{\delta C}{C}=-\frac{N_T}{2N_d}\left(\frac{X}{W}\right)^2\delta f .
$$

If the signal is proportional to the change of $f$ with the same factor in both runs, the amplitudes from full and from empty traps have the ratio $e_n/e_p$.

The silicon example has $e_n=645.1\ \mathrm{s^{-1}}$ and $e_p=229.6\ \mathrm{s^{-1}}$, so $S=874.7\ \mathrm{s^{-1}}$, $f_\infty=0.2625$ and $U=169.3\ \mathrm{s^{-1}}$. The simulated values listed at the end come from a random simulation of 100,000 single traps with these rates, made without use of the rate equation.

## From the trap level to the size of the rates

The first half considered traps with occupancy $f$, electron emission rate $e_n$, hole emission rate $e_p$, and capture coefficients $c_n$ and $c_p$ for electrons of density $n$ and holes of density $p$. With negligible capture, $f$ relaxes exponentially at the rate $S=e_n+e_p$ to $f_\infty=e_p/S$, and each trap then generates $U=e_ne_p/S$ electron–hole pairs per unit time. The layer has width $W$, donor density $N_d$, trap density $N_T$ and permittivity $\varepsilon$; $q$ is the elementary charge. It remains to find the two rates and to see what the simple model leaves out.

The emission rates follow from equilibrium, where every process is balanced by its own reverse. Let $E_F$ be the Fermi energy, $k$ the Boltzmann constant and $T$ the temperature. If the filled and empty states have statistical weights $g_f$ and $g_e$, and the bare energy of the trapped electron is $E_0$, then

$$
\frac{f}{1-f}=\frac{g_f}{g_e}\,e^{-(E_0-E_F)/kT}=e^{-(E_T-E_F)/kT},
\qquad E_T=E_0-kT\ln\frac{g_f}{g_e}.
$$

The effective level $E_T$ absorbs the weights. For a Fermi energy well inside the gap, the carrier densities are $n=N_ce^{-(E_c-E_F)/kT}$ and $p=N_ve^{-(E_F-E_v)/kT}$. Here $E_c$ and $E_v$ are the band edges, and $N_c$ and $N_v$ are the effective densities of states that stand for the whole bands.

Balance between electron emission and capture means $e_nf=c_nn(1-f)$. Solving for $e_n$ and inserting the equilibrium expressions gives

$$
e_n=c_n n\,\frac{1-f}{f}
=c_nN_c\,e^{-(E_c-E_F)/kT}e^{(E_T-E_F)/kT}
=c_nN_c\,e^{-(E_c-E_T)/kT}.
$$

For holes, $e_p(1-f)=c_ppf$, and so

$$
e_p=c_pN_v\,e^{-(E_F-E_v)/kT}e^{-(E_T-E_F)/kT}
=c_pN_v\,e^{-(E_T-E_v)/kT}.
$$

The Fermi energy has dropped out of both. We assume that emission depends on the trap and the crystal but not on the free carriers, so the same rates hold in the depleted layer, apart from the field effects treated below.

The example is lightly doped n-type silicon at $300\ \mathrm K$, where $kT=0.02585\ \mathrm{eV}$. The gap is $1.12\ \mathrm{eV}$ and the trap lies $0.55\ \mathrm{eV}$ below the conduction band, hence $0.57\ \mathrm{eV}$ above the valence band. The densities of states are $N_c=2.8\times10^{19}$ and $N_v=2.7\times10^{19}\ \mathrm{cm^{-3}}$. Both capture cross sections are $2.0\times10^{-15}\ \mathrm{cm^2}$. Multiplied by thermal speeds of $2.0\times10^7$ and $1.6\times10^7\ \mathrm{cm/s}$, they give $c_n=4.0\times10^{-8}$ and $c_p=3.2\times10^{-8}\ \mathrm{cm^3/s}$. All of these are rough round values. With $kT$ unrounded,

$$
e_n=(1.12\times10^{12}\ \mathrm{s^{-1}})\,e^{-0.55\,\mathrm{eV}/kT}=645.1\ \mathrm{s^{-1}},
$$

$$
e_p=(8.64\times10^{11}\ \mathrm{s^{-1}})\,e^{-0.57\,\mathrm{eV}/kT}=229.6\ \mathrm{s^{-1}}.
$$

The digits serve to follow the arithmetic; the inputs do not justify them as predictions.

The role of midgap can now be made precise. Let $E_{1/2}$ be the level at which the two rates are equal. Equating them and taking logarithms gives

$$
E_{1/2}=\frac{E_c+E_v}{2}+\frac{kT}{2}\ln\frac{c_pN_v}{c_nN_c}.
$$

In the example this is $0.5566\ \mathrm{eV}$ above the valence band, close to the middle at $0.56\ \mathrm{eV}$. Moving the level up by $E_T-E_{1/2}$ multiplies $e_n$ by $e^u$ and $e_p$ by $e^{-u}$, where $u=(E_T-E_{1/2})/kT$. Their product is unchanged:

$$
e_ne_p=c_nc_pN_cN_ve^{-(E_c-E_v)/kT}=c_nc_pn_i^2 ,
$$

because $n_i^2=np$ in equilibrium defines the intrinsic density $n_i$. The common value at $E_{1/2}$ is thus $n_i\sqrt{c_nc_p}$, and

$$
S=2n_i\sqrt{c_nc_p}\,\cosh u,\qquad
f_\infty=\frac{e^{-u}}{e^u+e^{-u}}=\frac{1}{1+e^{2u}} .
$$

For fixed capture coefficients, relaxation is slowest at $E_{1/2}$, where $S=769.7\ \mathrm{s^{-1}}$ in the example. Since $U=e_ne_p/S$ has a fixed numerator, pair generation is largest there. The final occupancy switches from nearly one to nearly zero within a few $kT/2$. A level $0.1\ \mathrm{eV}$ above $E_{1/2}$ ends with $f_\infty=4.4\times10^{-4}$, and for it the usual reading of $S$ as $e_n$ is safe.

A plot against temperature may give no warning of the mixture. With fixed levels and cross sections, both rates contain the factor $T^2$, from $T^{3/2}$ in the density of states and $T^{1/2}$ in the speed. Differentiating $\ln(S/T^2)$ with respect to $-1/kT$ gives the apparent activation energy

$$
E_{\rm app}=\frac{e_n(E_c-E_T)+e_p(E_T-E_v)}{e_n+e_p}.
$$

Here it is $(645.1\times0.55+229.6\times0.57)/874.7=0.555\ \mathrm{eV}$, hardly different from the true electron value of $0.55\ \mathrm{eV}$.

Now follow one measurement. The donor density is $10^{14}\ \mathrm{cm^{-3}}$ and the trap density $10^{12}\ \mathrm{cm^{-3}}$. We idealize the filling pulse: it removes the band bending, so that $n=N_d$, and holes are left out. This can serve for a metal contact whose barrier is neither so high that holes matter during the pulse nor so low that electrons leaking from the metal are captured in the depleted layer afterwards. With the numbers used here this window is narrow, roughly $0.63$ to $0.68\ \mathrm{eV}$. At $0.60\ \mathrm{eV}$ capture of leaking electrons is already several per cent of $S$. If the hole density at the contact, $N_ve^{-(1.12\,\mathrm{eV}-\phi_B)/kT}$ for a barrier $\phi_B$, spreads through the layer during the pulse, the starting occupancy falls to 0.996 at $0.66\ \mathrm{eV}$ and 0.98 at $0.70\ \mathrm{eV}$. The starting occupancy found below without holes is therefore an upper limit. It fails for a p–n junction, where flat bands would inject holes in large numbers; a pulse that never takes the junction into forward bias avoids this but leaves traps next to the junction unfilled. Electron capture then runs at $c_nN_d=4\times10^6\ \mathrm{s^{-1}}$, which corresponds to $0.25\ \mathrm{\mu s}$. The stationary occupancy with capture, found in the first half, gives $f_0=0.99984$ for a pulse much longer than this. The layer is then depleted with a total band bending of $5\ \mathrm V$. After one time constant, $1.143\ \mathrm{ms}$,

$$
f=0.2625+(0.9998-0.2625)e^{-1}=0.534 .
$$

Depletion is never complete near the edge of the layer, where electrons spill in from the neutral material. Let $\varphi$ be the band bending in volts, measured from the neutral side, and $V_t=kT/q$. The electron tail is $n=N_de^{-\varphi/V_t}$. With $F=d\varphi/ds$ the field and $s$ the distance from the edge, Poisson's equation reads $dF/ds=(q/\varepsilon)(N_d-n)$. Multiplying by $F$ and integrating from the neutral side gives

$$
\frac{F^2}{2}=\frac{qN_d}{\varepsilon}\left[\varphi-V_t\left(1-e^{-\varphi/V_t}\right)\right].
$$

For $\varphi\gg V_t$ the exponential can be dropped. Integrating $ds=d\varphi/F$ then gives the depth

$$
s(\varphi)=\sqrt{\frac{2\varepsilon(\varphi-V_t)}{qN_d}} ,
$$

where the constant of integration is chosen to make this the usual depletion width. With $\varepsilon$ equal to 11.7 times the vacuum value, the full bending gives $W=8.02\ \mathrm{\mu m}$ and a peak field $qN_dW/\varepsilon=0.0124\ \mathrm{MV/cm}$.

Electron capture reaches 1 per cent of $S$ where $n=0.01S/c_n=2.2\times10^8\ \mathrm{cm^{-3}}$. This lies at $\varphi=V_t\ln(N_d/n)=0.34\ \mathrm V$, or $2.01\ \mathrm{\mu m}$ from the edge. A quarter of the layer is therefore not depleted by this standard. Closer to the edge the simple law fails outright. Where $n=e_n/c_n=1.6\times10^{10}\ \mathrm{cm^{-3}}$, the final occupancy is 0.576 instead of 0.262.

The edge layer also reduces the capacitance signal. Counting only the traps on the clean side, $X/W=0.75$, and the factor $(X/W)^2$ is 0.56. The formula of the first half then gives $\delta C/C=0.005\times0.56\times0.737=0.002$. Some traps beyond the line respond too, so this is a low estimate. The edge layer also disturbs the comparison of runs from full and from empty traps. After a full start most of its traps stay nearly full, but after an empty start they fill mainly by electron capture and add to the signal. The ratio of the total amplitudes is then not $e_n/e_p$.

Carriers generated inside the layer matter far less. If all pairs from the traps crossed one plane at a speed of only $10^6\ \mathrm{cm/s}$, their density would be $UN_TW/(10^6\ \mathrm{cm/s})=1.4\times10^5\ \mathrm{cm^{-3}}$. Capture at this density is about $10^{-5}$ of $S$. Leakage from other sources would have to be added.

The field has a larger effect, because it changes the rates themselves. Hole emission leaves a negative acceptor behind, which attracts the departing hole. Along the field, the hole's potential energy at distance $r$ is $-q^2/(4\pi\varepsilon r)-qFr$. Its maximum is at $r=\sqrt{q/(4\pi\varepsilon F)}$, where both terms are equal, and it lies below the zero-field barrier by

$$
\Delta E=q\sqrt{\frac{qF}{\pi\varepsilon}} .
$$

At the peak field this is $0.025\ \mathrm{eV}$, about one $kT$. In a direction at angle $\theta$ to the field, $F$ is replaced by $F\cos\theta$. Leaving the rate unchanged in the half-space against the field, the average over directions multiplies $e_p$ by

$$
\frac12+\frac12\int_0^1 e^{(\Delta E/kT)\sqrt{y}}\,dy,\qquad y=\cos\theta .
$$

The factor is 1.47 at the peak field and 1.19 at the inner side of the edge layer. This picture lets a hole escape once it has passed the top of the barrier, and it is meant for $\Delta E$ of several $kT$; here $\Delta E$ is one $kT$ or less. In the opposite limit, where the hole diffuses away from the centre, Onsager's result is about $1+b$ with $b=q^3F/(8\pi\varepsilon k^2T^2)$, which gives only 1.12 and 1.03, or $S=902\ \mathrm{s^{-1}}$ and $f_\infty=0.29$ at the peak field. The factor 1.47 is therefore best read as a high estimate.

An electron leaving a neutral acceptor feels no such attraction, but it can tunnel out just below the band edge. At an energy $zkT$ below the edge it is more likely to be found by the factor $e^z$, and it must cross a triangular barrier. The decay constant in the barrier is $\sqrt{2m(zkT-qFs')}/\hbar$, with $m$ the electron mass and $s'$ the distance from the trap. Twice its integral up to $s'=zkT/qF$ is $Kz^{3/2}$, and the usual barrier estimate multiplies the emission rate by

$$
1+\int_0^{0.55\,\mathrm{eV}/kT}e^{z-Kz^{3/2}}dz,\qquad
K=\frac{4\sqrt{2m}\,(kT)^{3/2}}{3\hbar qF}.
$$

With the light transverse mass, 0.19 of the free electron mass, this gives 1.23 at the peak field, but the number cannot be trusted. The integral comes mostly from $z$ of about 0.2 or less, where $Kz^{3/2}$ is below one, and the exponential law for tunnelling holds only when this exponent is large. If emission is taken as proportional to the density of band states at the trap, weighted with the Boltzmann factor, the known exact result for a uniform field is the factor

$$
\exp\left[\frac{(\hbar qF)^2}{24m(kT)^3}\right].
$$

It is only 1.0015 here. The exponent can be written $(qF)^2\tau^3/(3m\hbar)$ with the tunnelling time $\tau=\hbar/2kT=1.27\times10^{-14}\ \mathrm s$. At a real deep level the lattice relaxation changes $\tau$; an added $10^{-14}\ \mathrm s$ would give 1.009, and an added $4\times10^{-14}\ \mathrm s$ would give 1.11. Electron tunnelling is neglected in this example on the assumption that this lattice part is small. With the hole factor 1.47 alone, the peak-field values are $S=982\ \mathrm{s^{-1}}$ and $f_\infty=0.34$, against $875\ \mathrm{s^{-1}}$ and $0.26$ without field. The numerical output also lists the barrier estimate of 1.23 and the values that would follow from it, $1128\ \mathrm{s^{-1}}$ and $0.30$; they show how far the formula misleads outside its range. Tunnelling of holes is not included.

Where capture is negligible, the law still holds at each point, with the local emission rates; in the edge layer capture adds to the local relaxation rate. A signal from the whole layer is a sum of exponentials. If their amplitudes are $A_j>0$ and their rates $S_j$, the momentary decay rate of the sum is the mean of $S_j$ with weights $A_je^{-S_jt}$. Differentiating this mean gives minus the variance of $S_j$ with the same weights. The apparent rate therefore falls with time wherever the rates differ, as the traps that relax fastest finish first.

Set beside real silicon, the example is in the regime of deep metal-related acceptors. The cross sections are not fitted to any particular metal, and the ratio $e_n/e_p$ should not be taken as that of a real one. The doping is low for many devices; heavier doping at the same bending raises the field and its effect on the rates. The peak field here is only 6 per cent of a rough breakdown field of $0.2\ \mathrm{MV/cm}$. The cross sections are uncertain, and each rate is proportional to its own. The level is uncertain too. If $0.55\ \mathrm{eV}$ were a bare energy and the filled state had twice the weight of the empty one, $e_n$ would halve and $e_p$ double, giving $S=782\ \mathrm{s^{-1}}$ and $f_\infty=0.59$. With the opposite ratio the values are $1405\ \mathrm{s^{-1}}$ and $0.08$. By comparison, the unequal electron masses of silicon give a mean speed of $2.08\times10^7\ \mathrm{cm/s}$, 4 per cent above the value used. A temperature error of one kelvin changes $S$ by 8 per cent, with the levels held fixed. These corrections alter the two rates, while the edge layer limits where the law applies. Most of the values used here are collected in the numerical output below.

## Computed values

```
temperature 300 K, kT = 0.02585 eV
gap 1.12 eV, trap 0.55 eV below conduction band
N_c = 2.8e+19, N_v = 2.7e+19 cm^-3
cross sections n, p: 2.0e-15, 2.0e-15 cm^2
thermal speeds n, p: 2.0e+07, 1.6e+07 cm/s
c_n = 4.00e-08, c_p = 3.20e-08 cm^3/s
donors 1.0e+14, traps 1.0e+12 cm^-3
total band bending 5.0 V
electron emission rate e_n = 645.1 1/s
hole emission rate e_p = 229.6 1/s
sum of rates = 874.7 1/s
time constant = 1.143 ms
mean wait of a filled trap 1/e_n = 1.550 ms
final occupancy f_inf = 0.2625
start occupancy after filling pulse f0 = 0.99984
filling time 1/(c_n N_donor) = 0.250 us
occupancy after one time constant = 0.5337
simulated, full start, one time constant = 0.5346
law, full start, one time constant = 0.5338
simulated, empty start, one time constant = 0.1651
law, empty start, one time constant = 0.1659
pair generation per trap = 169.3 1/s
simulated electron emission = 169.0 1/s
simulated hole emission = 169.0 1/s
sum/e_n (error if sum is read as e_n) = 1.356
intrinsic density n_i = 1.08e+10 cm^-3
E_half above valence band = 0.5566 eV
slowest possible sum of rates = 769.7 1/s
f_inf for a level 0.1 eV above E_half = 4.36e-04
n1 = e_n/c_n = 1.61e+10 cm^-3
final occupancy if n = n1 (not depleted) = 0.5755
depletion width = 8.02 um
edge layer with capture above 1 % of sum = 2.01 um
edge layer / depletion width = 0.250
leakage carrier density, upper size = 1.36e+05 cm^-3
leakage capture / sum of rates = 1.1e-05
peak field = 0.0124 MV/cm
peak field / rough breakdown field 0.2 MV/cm = 0.062
hole barrier lowering at peak field = 0.0247 eV
gain of e_p at peak field = 1.47
gain of e_p at inner side of edge layer = 1.19
tunnelling gain of e_n at peak field = 1.23
sum of rates with both gains = 1128 1/s
f_inf with both gains = 0.299
weight filled/empty 2.0: sum 782 1/s, f_inf 0.587
weight filled/empty 0.5: sum 1405 1/s, f_inf 0.082
electron speed, anisotropic mass = 2.08e+07 cm/s
sum of rates at 301 K / at 300 K = 1.081
```
